**Freezing of dopant pairing during constant-rate cooling**

The program tests the estimate \(T_f=E/(kx)\), \(x=2W(\tfrac12\sqrt{E/(kq\tau_0)})\), where \(\tau_0e^{E/kT}\) is the relaxation time, \(q\) the cooling rate, \(k\) Boltzmann's constant and \(W\) the principal Lambert function. It asserts that this agrees with a finite-difference solution of \(d\tau/dt=1\), and that the large-\(x\) memory correction agrees with direct integration at two values of \(x\). For a pair model with rough parameters for aluminium in 4H-SiC, it checks the equilibrium constant by counting lattice states and the relaxation time by differentiating the kinetic equation. Nonlinear cooling runs at 0.1, 1 and 10 K/s must give equivalent temperatures within one width \(kT_f^2/E\) of the estimate. At 1 K/s the output gives \(T_f=1781\) K, an equivalent temperature of 1759 K and a frozen bound fraction of 31.65%. The program also asserts that the criterion \(\tau=T/q\) puts freezing more than two widths too low in this case. Among the sized corrections, a 0.3 eV change in activation energy, tenfold diffusion and unscreened repulsion between fully ionised acceptors each move \(T_f\) by 80 to 90 K.

## Numerical verification

```python
"""
Freezing of dopant clustering during cooling at constant rate q.
Result under test: for tau(T) = tau0 exp(E/kT), matching tau to
1/|d ln(tau)/dt| = k T^2/(E q) gives
    Tf = E/(k x),  x = 2 W(sqrt(E/(k q tau0))/2),
where W is the principal Lambert function. Tf is an estimate whose
natural width is k Tf^2/E.

The example is a pair model A + A <-> A2 for Al acceptors in 4H-SiC.
N: total dopant density; f: fraction of dopants bound in pairs;
K: pair equilibrium constant; c: capture coefficient.
Units: eV, K, s, cm unless a name says otherwise. Material parameters
are rough, round values; the pair binding is an effective parameter.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw

k_ev = constants.k / constants.e
dopants = 1.0e20
sites = 4.8e22
neighbours = 12
diffusion_prefactor = 10.0
migration_energy = 6.0  # overall activation energy of dopant diffusion
binding_energy = 0.5
capture_radius = 0.3e-7
hold_temperature = 2000.0
end_temperature = 1200.0
reference_temperature = 1800.0
cooling_rate = 1.0


def diffusivity(T, barrier=migration_energy):
    return diffusion_prefactor * np.exp(-barrier / (k_ev * T))


def capture(T, barrier=migration_energy):
    return 4 * np.pi * capture_radius * diffusivity(T, barrier)


def pair_constant(T):
    return neighbours / (2 * sites) * np.exp(binding_energy / (k_ev * T))


def bound_fraction_rate(f, T, barrier=migration_energy):
    c = capture(T, barrier)
    return 2 * c * dopants * (1 - f)**2 - c * f / pair_constant(T)


def equilibrium_fraction(T):
    # The common capture factor is divided out before finding the root.
    return brentq(lambda f: bound_fraction_rate(f, T) / capture(T)
                  / dopants, 0.0, 1.0, xtol=1e-14)


def pair_relaxation_time(T, barrier=migration_energy):
    K = pair_constant(T)
    return K / (capture(T, barrier) * np.sqrt(1 + 8 * K * dopants))


def local_energy(T):
    load = pair_constant(T) * dopants
    return migration_energy + binding_energy * (
        1 - 4 * load / (1 + 8 * load))


def numerical_relaxation_time(T):
    f = equilibrium_fraction(T)
    step = 1e-4
    slope = (bound_fraction_rate(f + step, T)
             - bound_fraction_rate(f - step, T)) / (2 * step)
    return -1 / slope


def freeze_temperature(energy, tau0, rate):
    argument = 0.5 * np.sqrt(energy / (k_ev * rate * tau0))
    x = 2 * lambertw(argument).real
    return energy / (k_ev * x)


def cool_pairs(rate_of_temperature, barrier=migration_energy):
    def derivative(T, f):
        return -bound_fraction_rate(f, T, barrier) / rate_of_temperature(T)
    run = solve_ivp(derivative, (hold_temperature, end_temperature),
                    [equilibrium_fraction(hold_temperature)],
                    method="Radau", rtol=1e-8, atol=1e-10)
    assert run.success
    final_fraction = run.y[0, -1]
    equivalent_temperature = brentq(
        lambda T: equilibrium_fraction(T) - final_fraction,
        end_temperature, hold_temperature)
    return final_fraction, equivalent_temperature


def cool_linear_memory(energy, tau0, rate):
    # The relaxing quantity has equilibrium value T, so its frozen value
    # is itself an equivalent temperature.
    estimate = freeze_temperature(energy, tau0, rate)

    def derivative(T, y):
        return (y - T) / (rate * tau0 * np.exp(energy / (k_ev * T)))
    run = solve_ivp(derivative, (1.2 * estimate, 0.6 * estimate),
                    [1.2 * estimate], method="Radau",
                    rtol=1e-9, atol=1e-7)
    assert run.success
    return run.y[0, -1]


# Pair constant from explicit counting of two particles on an fcc lattice.
grid = np.arange(16)
X, Y, Z = np.meshgrid(grid, grid, grid, indexing="ij")
occupied = (X + Y + Z) % 2 == 0
distance2 = sum(np.minimum(a, 16 - a)**2 for a in (X, Y, Z))
site_count = int(occupied.sum())
neighbour_count = int((occupied & (distance2 == 2)).sum())
bond_weight = np.exp(binding_energy / (k_ev * reference_temperature))
paired_weight = site_count * neighbour_count / 2 * bond_weight
apart_weight = site_count * (site_count - 1 - neighbour_count) / 2
counted_constant = (site_count / sites) * paired_weight / (2 * apart_weight)
assert abs(counted_constant / pair_constant(reference_temperature) - 1) < 0.01

# Relaxation time and its local energy, from the kinetic equation.
for T in (1600.0, 1800.0, 2000.0):
    assert abs(numerical_relaxation_time(T)
               / pair_relaxation_time(T) - 1) < 1e-6
    h = 1.0
    numerical_energy = (np.log(numerical_relaxation_time(T - h))
                        - np.log(numerical_relaxation_time(T + h))) / (
                            1 / (k_ev * (T - h)) - 1 / (k_ev * (T + h)))
    assert abs(numerical_energy - local_energy(T)) < 1e-4

energy = local_energy(reference_temperature)
tau0 = pair_relaxation_time(reference_temperature) * np.exp(
    -energy / (k_ev * reference_temperature))
Tf = freeze_temperature(energy, tau0, cooling_rate)
x = energy / (k_ev * Tf)
width = k_ev * Tf**2 / energy
matching_time = width / cooling_rate


# Matching condition from a finite-difference derivative in time.
def tau_growth(T, tau_function):
    dt = 0.05
    return (tau_function(T - cooling_rate * dt)
            - tau_function(T + cooling_rate * dt)) / (2 * dt)


def arrhenius_time(T):
    return tau0 * np.exp(energy / (k_ev * T))


Tf_numerical = brentq(lambda T: tau_growth(T, arrhenius_time) - 1,
                      1500, 2000)
Tf_full_tau = brentq(lambda T: tau_growth(T, pair_relaxation_time) - 1,
                     1500, 2000)
assert abs(Tf_numerical - Tf) < 1e-3
assert abs(Tf_full_tau - Tf) < 1.0

# Large-x memory expansion; the next term is of order 30/x^2.
gamma = np.euler_gamma
second_coefficient = gamma**2 + np.pi**2 / 6 + 2 * gamma + 2
memory_results = []
for trial_tau0 in (tau0, tau0 * 1e-17):
    trial_Tf = freeze_temperature(energy, trial_tau0, cooling_rate)
    trial_x = energy / (k_ev * trial_Tf)
    integrated = (cool_linear_memory(energy, trial_tau0, cooling_rate)
                  - trial_Tf) * trial_x / trial_Tf
    predicted = -gamma + second_coefficient / trial_x
    assert abs(integrated - predicted) < 40 / trial_x**2
    memory_results.append((trial_x, integrated, predicted))

# Full nonlinear cooling at three rates.
rates = (0.1, 1.0, 10.0)
estimates = [freeze_temperature(energy, tau0, q) for q in rates]
runs = [cool_pairs(lambda T, q=q: q) for q in rates]
for estimate, (fraction, equivalent) in zip(estimates, runs):
    assert abs(equivalent - estimate) < k_ev * estimate**2 / energy
assert runs[0][0] > runs[1][0] > runs[2][0]
frozen_fraction, T_equivalent = runs[1]
corrected_Tf = Tf + width * (-gamma + second_coefficient / x)
# Curvature of the equilibrium fraction is absent from the linear result.
assert abs(T_equivalent - corrected_Tf) < 0.2 * width

slope = Tf / (x + 2)
faster = cool_pairs(lambda T: 1.3 * cooling_rate)[1]
slower = cool_pairs(lambda T: cooling_rate / 1.3)[1]
integrated_slope = (faster - slower) / (2 * np.log(1.3))
# The slowly varying memory offset changes the slope by a few percent.
assert abs(integrated_slope / slope - 1) < 0.06

wrong_clock_Tf = brentq(lambda T: np.log(arrhenius_time(T)
                                         * cooling_rate / T), 1200, 2000)
assert T_equivalent - wrong_clock_Tf > 2 * width

# Effects outside the basic estimate.
barrier_change = 0.3
barrier_up = freeze_temperature(energy + barrier_change,
                                tau0, cooling_rate) - Tf
barrier_down = freeze_temperature(energy - barrier_change,
                                  tau0, cooling_rate) - Tf
barrier_run = cool_pairs(lambda T: cooling_rate,
                         migration_energy + barrier_change)[1]
assert abs((barrier_run - T_equivalent) - barrier_up) < 6.0

relative_permittivity = 10.0
coulomb_length = 100 * constants.e**2 / (
    4 * np.pi * constants.epsilon_0 * relative_permittivity
    * constants.k * Tf)
coulomb_ratio = coulomb_length / capture_radius
repulsion_factor = coulomb_ratio / np.expm1(coulomb_ratio)
radial_integral = quad(lambda r: np.exp(coulomb_ratio / r) / r**2,
                       1, np.inf)[0]
assert abs(repulsion_factor * radial_integral - 1) < 1e-7
repulsion_shift = freeze_temperature(
    energy, tau0, cooling_rate / repulsion_factor) - Tf

# Rate factor for an absorber switched on suddenly in a uniform density.
# Reversible pairing with its diffusion profile followed through the whole
# cooling gives a larger shift, about -16 K for an isolated pair.
transient_factor = 1 + capture_radius / np.sqrt(
    2 * np.pi * diffusivity(Tf) * matching_time)
transient_shift = freeze_temperature(
    energy, tau0, cooling_rate / transient_factor) - Tf
radiative_equivalent = cool_pairs(
    lambda T: cooling_rate * (T / Tf)**4)[1]
radiative_shift = radiative_equivalent - T_equivalent
assert abs(radiative_shift) < 0.3 * width

valence_states_300 = 2.5e19
acceptor_degeneracy = 4
isolated = dopants * (1 - frozen_fraction)


def holes_at_300(level):
    mass_action = valence_states_300 / acceptor_degeneracy * np.exp(
        -level / (k_ev * 300))
    return isolated * brentq(
        lambda y: y**2 * isolated / mass_action - (1 - y), 0, 1)


travel_nm = 1e7 * np.sqrt(6 * diffusivity(Tf) * matching_time)
spacing_nm = 1e7 * dopants**(-1 / 3)


def show(label, value, unit="", style=".4g"):
    print(f"{label}: {value:{style}} {unit}".rstrip())


show("Al density", dopants, "cm^-3")
show("Si-site density", sites, "cm^-3")
show("neighbour sites", neighbours)
show("diffusion prefactor", diffusion_prefactor, "cm2/s")
show("diffusion activation energy", migration_energy, "eV")
show("pair binding energy", binding_energy, "eV")
show("capture radius", capture_radius * 1e7, "nm")
show("hold temperature", hold_temperature, "K")
show("cooling rate", cooling_rate, "K/s")
show("reference temperature", reference_temperature, "K")
show("K at reference", pair_constant(reference_temperature), "cm3")
show("K N at reference", pair_constant(reference_temperature) * dopants)
show("capture coefficient at reference",
     capture(reference_temperature), "cm3/s")
show("tau at reference", pair_relaxation_time(reference_temperature), "s")
show("tau at hold", pair_relaxation_time(hold_temperature), "s")
show("Arrhenius energy E", energy, "eV", ".4f")
show("local energy at 1600 K", local_energy(1600), "eV", ".4f")
show("local energy at 2000 K", local_energy(2000), "eV", ".4f")
show("Arrhenius prefactor tau0", tau0, "s")
show("E/(k q tau0)", energy / (k_ev * cooling_rate * tau0))
show("x = E/(k Tf)", x, "", ".3f")
show("freezing temperature Tf", Tf, "K", ".1f")
show("Tf in Celsius", Tf - constants.zero_Celsius, "C", ".1f")
show("Tf using full tau(T)", Tf_full_tau, "K", ".1f")
show("width k Tf^2/E", width, "K", ".1f")
show("matching time", matching_time, "s", ".1f")
show("Tf with wrong clock T/q", wrong_clock_Tf, "K", ".1f")
show("dTf/d ln q, formula", slope, "K", ".2f")
show("dTf/d ln q, cooling runs", integrated_slope, "K", ".2f")
for test_x, integrated, predicted in memory_results:
    print(f"memory offset/width at x={test_x:.2f}: "
          f"integrated {integrated:.4f}, expansion {predicted:.4f}")
show("memory-corrected Tf", corrected_Tf, "K", ".1f")
show("equilibrium bound fraction at hold",
     100 * equilibrium_fraction(hold_temperature), "%", ".2f")
show("equilibrium bound fraction at Tf",
     100 * equilibrium_fraction(Tf), "%", ".2f")
for q, estimate, (fraction, equivalent) in zip(rates, estimates, runs):
    print(f"q={q:g} K/s: Tf {estimate:.1f} K, run {equivalent:.1f} K, "
          f"bound {100 * fraction:.2f} %")
show("isolated Al after cooling", isolated, "cm^-3")
show("diffusivity at Tf", diffusivity(Tf), "cm2/s")
show("rms travel in matching time", travel_nm, "nm", ".2f")
show("mean dopant spacing", spacing_nm, "nm", ".2f")
show("activation energy change considered", barrier_change, "eV")
show("Tf shift, higher activation energy", barrier_up, "K", "+.1f")
show("Tf shift, lower activation energy", barrier_down, "K", "+.1f")
show("Tf shift, tenfold diffusion", estimates[0] - Tf, "K", "+.1f")
show("relative permittivity", relative_permittivity)
show("unscreened repulsion rate factor", repulsion_factor, "", ".3f")
show("Tf shift, unscreened repulsion", repulsion_shift, "K", "+.1f")
show("rate factor, absorber switched on suddenly", transient_factor, "", ".3f")
show("Tf shift, absorber switched on suddenly", transient_shift, "K", "+.1f")
show("frozen-state shift, T^4 cooling", radiative_shift, "K", "+.1f")
print(f"300 K inputs: Nv {valence_states_300:.2g} cm^-3, "
      f"degeneracy {acceptor_degeneracy}")
for level in (0.20, 0.10):
    show(f"300 K holes, acceptor level {level:.2f} eV",
         holes_at_300(level), "cm^-3")
print("checks complete")
```

Output:

```
Al density: 1e+20 cm^-3
Si-site density: 4.8e+22 cm^-3
neighbour sites: 12
diffusion prefactor: 10 cm2/s
diffusion activation energy: 6 eV
pair binding energy: 0.5 eV
capture radius: 0.3 nm
hold temperature: 2000 K
cooling rate: 1 K/s
reference temperature: 1800 K
K at reference: 3.139e-21 cm3
K N at reference: 0.3139
capture coefficient at reference: 5.985e-23 cm3/s
tau at reference: 27.99 s
tau at hold: 0.4729 s
Arrhenius energy E: 6.3212 eV
local energy at 1600 K: 6.3025 eV
local energy at 2000 K: 6.3387 eV
Arrhenius prefactor tau0: 5.604e-17 s
E/(k q tau0): 1.309e+21
x = E/(k Tf): 41.187
freezing temperature Tf: 1781.0 K
Tf in Celsius: 1507.8 C
Tf using full tau(T): 1781.0 K
width k Tf^2/E: 43.2 K
matching time: 43.2 s
Tf with wrong clock T/q: 1636.6 K
dTf/d ln q, formula: 41.24 K
dTf/d ln q, cooling runs: 40.28 K
memory offset/width at x=41.19: integrated -0.4674, expansion -0.4526
memory offset/width at x=79.03: integrated -0.5166, expansion -0.5123
memory-corrected Tf: 1761.4 K
equilibrium bound fraction at hold: 25.35 %
equilibrium bound fraction at Tf: 30.97 %
q=0.1 K/s: Tf 1690.7 K, run 1670.3 K, bound 34.55 %
q=1 K/s: Tf 1781.0 K, run 1758.5 K, bound 31.65 %
q=10 K/s: Tf 1881.2 K, run 1856.3 K, bound 28.84 %
isolated Al after cooling: 6.835e+19 cm^-3
diffusivity at Tf: 1.051e-16 cm2/s
rms travel in matching time: 1.65 nm
mean dopant spacing: 2.15 nm
activation energy change considered: 0.3 eV
Tf shift, higher activation energy: +82.5 K
Tf shift, lower activation energy: -82.6 K
Tf shift, tenfold diffusion: -90.3 K
relative permittivity: 10
unscreened repulsion rate factor: 0.143
Tf shift, unscreened repulsion: +83.8 K
rate factor, absorber switched on suddenly: 1.178
Tf shift, absorber switched on suddenly: -6.7 K
frozen-state shift, T^4 cooling: -6.4 K
300 K inputs: Nv 2.5e+19 cm^-3, degeneracy 4
300 K holes, acceptor level 0.20 eV: 4.305e+17 cm^-3
300 K holes, acceptor level 0.10 eV: 2.923e+18 cm^-3
checks complete
```
